**Hylleraas coordinates for two-electron S states: volume element, kinetic form and Hamiltonian**

With s = r1 + r2, t = r2 − r1 and u = r12, the program tests the volume element π²u(s² − t²) ds dt du, the kinetic energy as a quadratic form in first derivatives, and the corresponding S-state Hamiltonian. It asserts that the volume element reproduces a six-dimensional Gaussian integral, and that the gradient form and the Hamiltonian agree with Cartesian finite differences at six points for a function without exchange symmetry. It also asserts that the boundary fluxes vanish identically and, for one pair of test functions in exact arithmetic, that the quadratic form and the differential operator give the same integral. For helium (Z = 2) it optimizes exp(−ks)(1 + c1 u + c2 t²) with one, two and three terms, and asserts that the kinetic and potential energies agree with a separate quadrature over r1, r2 and the angle between the electrons. The output shows energies of −2.8477, −2.8911 and −2.9024 hartree. In the three-term function the cross terms lower the kinetic energy by 0.4523 hartree. A 22-term expansion gives −2.9037 hartree, and the program asserts that this lies below the full configuration interaction energy in the cc-pVQZ basis, −2.9024 hartree, by less than 0.0025 hartree.

## Verification by program

```python
"""
Two-electron S states in Hylleraas coordinates, atomic units.
  s = r1 + r2, t = r2 - r1, u = r12, domain |t| <= u <= s.
Results under test:
  volume element  pi^2 w ds dt du,  w = u (s^2 - t^2)
  kinetic energy  pi^2 * integral of
     w (f_s^2 + f_t^2 + f_u^2) + 2 f_u [s(u^2-t^2) f_s + t(s^2-u^2) f_t]
  and the Hamiltonian, as a differential operator, that belongs to it.
Example: helium (Z = 2), trial function exp(-k s) (1 + c1 u + c2 t^2).
"""
from fractions import Fraction
from math import factorial
import numpy as np
import sympy as sp
import mpmath as mp
from scipy import constants
from scipy.linalg import eigh
from scipy.optimize import minimize_scalar
from pyscf import gto

Z = 2
HARTREE_EV = constants.physical_constants["Hartree energy in eV"][0]


# ---------- formulas under test, usable with numbers or polynomials ----------
def weight(s, t, u):
    return u * (s**2 - t**2)


def kinetic_diagonal(df, dg, s, t, u):
    return weight(s, t, u) * (df[0]*dg[0] + df[1]*dg[1] + df[2]*dg[2])


def kinetic_cross(df, dg, s, t, u):
    return (s * (u**2 - t**2) * (df[0]*dg[2] + df[2]*dg[0])
            + t * (s**2 - u**2) * (df[1]*dg[2] + df[2]*dg[1]))


def weighted_kinetic_operator(first, second, s, t, u):
    """w times the kinetic operator applied to a function."""
    fs, ft, fu = first
    fss, ftt, fuu, fsu, ftu = second
    return -(weight(s, t, u) * (fss + ftt + fuu)
             + 4*s*u*fs - 4*t*u*ft + 2*(s**2 - t**2)*fu
             + 2*s*(u**2 - t**2)*fsu + 2*t*(s**2 - u**2)*ftu)


def legendre(n, a, b):
    x, wx = np.polynomial.legendre.leggauss(n)
    return 0.5*(b - a)*x + 0.5*(b + a), 0.5*(b - a)*wx


def domain_grid(s_max):
    """Points and cell sizes covering |t| <= u <= s <= s_max."""
    s1, ws = legendre(80, 0.0, s_max)
    x1, wx = legendre(40, 0.0, 1.0)
    y1, wy = legendre(40, -1.0, 1.0)
    s, x, y = np.meshgrid(s1, x1, y1, indexing="ij")
    u = s * x
    t = u * y
    cell = ws[:, None, None] * wx[None, :, None] * wy[None, None, :] * s * u
    return s, t, u, cell


# ---------- volume element against a six-dimensional Gaussian integral -------
alpha, beta, gamma = 0.7, 1.1, 0.4
sg, tg, ug, cell = domain_grid(16.0)
gauss = np.exp(-alpha*((sg - tg)/2)**2 - beta*((sg + tg)/2)**2 - gamma*ug**2)
volume_stu = np.pi**2 * np.sum(cell * weight(sg, tg, ug) * gauss)
form = np.array([[alpha + gamma, -gamma], [-gamma, beta + gamma]])
volume_6d = np.pi**3 / np.linalg.det(form)**1.5
assert abs(volume_stu / volume_6d - 1) < 1e-9
print(f"Gaussian exponents alpha, beta, gamma (bohr^-2): {alpha} {beta} {gamma}")
print(f"Gaussian integral, s,t,u quadrature (bohr^6): {volume_stu:.8f}")
print(f"Gaussian integral, 6D determinant (bohr^6):   {volume_6d:.8f}")

# ---------- direction cosines on a right triangle ----------------------------
vec1, vec2 = np.array([3.0, 0.0, 0.0]), np.array([0.0, 4.0, 0.0])
len1, len2 = np.linalg.norm(vec1), np.linalg.norm(vec2)
len12 = np.linalg.norm(vec1 - vec2)
normal = (vec1 - vec2) / len12
cos1, cos2 = vec1 @ normal / len1, vec2 @ normal / len2
sv, tv, uv = len1 + len2, len2 - len1, len12
assert abs(cos1 - cos2 - 2*sv*(uv**2 - tv**2)/weight(sv, tv, uv)) < 1e-13
assert abs(cos1 + cos2 + 2*tv*(sv**2 - uv**2)/weight(sv, tv, uv)) < 1e-13
print(f"Triangle r1, r2, r12 (bohr): {len1:.0f} {len2:.0f} {len12:.0f}; "
      f"s, t, u (bohr): {sv:.0f} {tv:.0f} {uv:.0f}")
print(f"Triangle cosines r1^.n, r2^.n: {cos1:.4f} {cos2:.4f}; "
      f"difference {cos1 - cos2:.4f}, sum {cos1 + cos2:.4f}")

# ---------- gradient form and Hamiltonian against Cartesian differences ------
mp.mp.dps = 50
S, T, U = sp.symbols("s t u", real=True)
trial = (sp.exp(-sp.Rational(9, 10)*S + T/5 - U/10)
         * (1 + S*U/3 + T*U**2/4 + T/2))
derivatives = [trial] + [sp.diff(trial, *v) for v in
                         [(S,), (T,), (U,), (S, S), (T, T), (U, U),
                          (S, U), (T, U)]]
trial_value = sp.lambdify((S, T, U), trial, "mpmath")
trial_derivatives = sp.lambdify((S, T, U), derivatives, "mpmath")


def lengths(q):
    a = mp.sqrt(sum(c*c for c in q[:3]))
    b = mp.sqrt(sum(c*c for c in q[3:]))
    d = mp.sqrt(sum((q[i] - q[i + 3])**2 for i in range(3)))
    return a, b, d


def trial_cartesian(q):
    a, b, d = lengths(q)
    return trial_value(a + b, b - a, d)


rng = np.random.default_rng(5)
step = mp.mpf(10)**(-12)
worst_gradient = worst_hamiltonian = mp.mpf(0)
for _ in range(6):
    q = [mp.mpf(float(c)) for c in rng.uniform(-1.5, 1.5, 6)]
    a, b, d = lengths(q)
    centre = trial_cartesian(q)
    grad2 = laplace = mp.mpf(0)
    for i in range(6):
        plus, minus = list(q), list(q)
        plus[i] += step
        minus[i] -= step
        fp, fm = trial_cartesian(plus), trial_cartesian(minus)
        grad2 += ((fp - fm) / (2*step))**2
        laplace += (fp - 2*centre + fm) / step**2
    point = (a + b, b - a, d)
    val = trial_derivatives(*point)
    first, second = val[1:4], val[4:]
    w = weight(*point)
    density = (kinetic_diagonal(first, first, *point)
               + kinetic_cross(first, first, *point)) / w
    worst_gradient = max(worst_gradient, abs(density - grad2/2))
    h_cartesian = -laplace/2 + (-Z/a - Z/b + 1/d) * centre
    potential = -4*Z*point[0]/(point[0]**2 - point[1]**2) + 1/point[2]
    h_stu = (weighted_kinetic_operator(first, second, *point) / w
             + potential * val[0])
    worst_hamiltonian = max(worst_hamiltonian, abs(h_cartesian - h_stu))
assert worst_gradient < 1e-17 and worst_hamiltonian < 1e-17
print("Largest deviation from Cartesian differences, 6 points (a.u.): "
      f"gradient form {mp.nstr(worst_gradient, 2)}, "
      f"H {mp.nstr(worst_hamiltonian, 2)}")

# ---------- boundary fluxes of the quadratic form ----------------------------
slopes = sp.symbols("p_s p_t p_u")
quadratic = (kinetic_diagonal(slopes, slopes, S, T, U)
             + kinetic_cross(slopes, slopes, S, T, U))
flux_s, flux_t, flux_u = [sp.diff(quadratic, p)/2 for p in slopes]
assert sp.expand((flux_u - flux_s).subs(U, S)) == 0
assert sp.expand((flux_t - flux_u).subs(T, U)) == 0
assert sp.expand((flux_t + flux_u).subs(T, -U)) == 0

# ---------- exact integrals of polynomial * exp(-2 s) ------------------------
_, ps, pt, pu = sp.ring("s,t,u", sp.QQ)
one = ps**0


def moment(a, b, c):
    """Integral of s^a t^b u^c exp(-2s) over the full domain."""
    if b % 2:
        return Fraction(0)
    return Fraction(2*factorial(a + b + c + 2),
                    (b + 1)*(b + c + 2)*2**(a + b + c + 3))


def integrate(poly):
    return sum((Fraction(int(c.numerator), int(c.denominator)) * moment(*m)
                for m, c in poly.terms() if c), Fraction(0))


# the exponential tail times high powers of s needs a long range in s
sg, tg, ug, cell = domain_grid(40.0)
for powers in [(2, 0, 1), (1, 2, 0), (0, 4, 3)]:
    a, b, c = powers
    numeric = np.sum(cell * sg**a * tg**b * ug**c * np.exp(-2*sg))
    assert abs(numeric / float(moment(*powers)) - 1) < 1e-8


def d_s(p):
    """Polynomial factor of the s-derivative of p exp(-s)."""
    return p.diff(ps) - p


def slopes_of(p):
    return d_s(p), p.diff(pt), p.diff(pu)


def form_integral(f, g):
    df, dg = slopes_of(f), slopes_of(g)
    return integrate(kinetic_diagonal(df, dg, ps, pt, pu)
                     + kinetic_cross(df, dg, ps, pt, pu))


def operator_integral(f, g):
    gs, gt, gu = slopes_of(g)
    second = (d_s(gs), gt.diff(pt), gu.diff(pu), gs.diff(pu), gt.diff(pu))
    return integrate(f * weighted_kinetic_operator((gs, gt, gu), second,
                                                   ps, pt, pu))


f_test = one + 2*ps + 3*pt + pu + pt*pu**2
g_test = 2*one - ps*pu + pt + 5*pu**2
by_form = form_integral(f_test, g_test)
assert by_form == operator_integral(f_test, g_test)
assert by_form == operator_integral(g_test, f_test)
print(f"Integration by parts, form = operator, exact (a.u., without pi^2): "
      f"{by_form}")


# ---------- helium -----------------------------------------------------------
def build(basis):
    """Exact matrices at k = 1, common factor pi^2 removed."""
    n = len(basis)
    names = ["overlap", "diagonal", "cross", "nuclear", "repulsion"]
    mats = {name: np.empty((n, n), dtype=object) for name in names}
    grads = [slopes_of(p) for p in basis]
    for i in range(n):
        for j in range(i + 1):
            fg = basis[i] * basis[j]
            polys = [fg * weight(ps, pt, pu),
                     kinetic_diagonal(grads[i], grads[j], ps, pt, pu),
                     kinetic_cross(grads[i], grads[j], ps, pt, pu),
                     -4*Z*ps*pu*fg,
                     (ps**2 - pt**2)*fg]
            for name, poly in zip(names, polys):
                mats[name][i, j] = mats[name][j, i] = integrate(poly)
    return mats


def optimise(mats, n):
    m = {name: a[:n, :n].astype(float) for name, a in mats.items()}
    scale = 1/np.sqrt(np.diag(m["overlap"]))
    m = {name: a * np.outer(scale, scale) for name, a in m.items()}
    kin = m["diagonal"] + m["cross"]
    pot = m["nuclear"] + m["repulsion"]

    def solve(k):
        e, v = eigh(k*k*kin + k*pot, m["overlap"], subset_by_index=[0, 0])
        return e[0], v[:, 0]

    k = minimize_scalar(lambda x: solve(x)[0], bounds=(1.0, 3.0),
                        method="bounded", options={"xatol": 1e-10}).x
    energy, v = solve(k)
    parts = {name: (k*k if name in ("diagonal", "cross") else k) * (v @ a @ v)
             for name, a in m.items() if name != "overlap"}
    coeff = v * scale
    return k, energy, coeff/coeff[0], parts


def energy_by_angles(k, c1, c2):
    """<T> and <V> from r1, r2, theta quadrature and Cartesian gradients."""
    r, wr = legendre(60, 0.0, 14.0)
    x, wx_ = legendre(40, 0.0, 1.0)
    v, wv = legendre(40, 0.0, 1.0)
    ra, xx, vv = [g.ravel() for g in np.meshgrid(r, x, v, indexing="ij")]
    rb, cosine = ra*xx, 1 - 2*vv**2
    measure = (np.einsum("i,j,k->ijk", wr, wx_, wv).ravel()
               * ra**2 * rb**2 * ra * 4*vv)
    zero = np.zeros_like(ra)
    q = np.array([zero, zero, ra,
                  rb*np.sqrt(1 - cosine**2), zero, rb*cosine])

    def psi(p):
        a = np.sqrt((p[:3]**2).sum(0))
        b = np.sqrt((p[3:]**2).sum(0))
        d = np.sqrt(((p[:3] - p[3:])**2).sum(0))
        return np.exp(-k*(a + b)) * (1 + c1*d + c2*(a - b)**2)

    h, grad2 = 1e-4, zero.copy()
    for i in range(6):
        shift = np.zeros((6, 1))
        shift[i] = h
        grad2 += ((psi(q + shift) - psi(q - shift))/(2*h))**2
    dist = np.sqrt((ra - rb)**2 + 4*ra*rb*vv**2)
    density = psi(q)**2 * measure
    norm = density.sum()
    return (0.5*np.sum(grad2*measure)/norm,
            np.sum(density*(-Z/ra - Z/rb + 1/dist))/norm)


matrices = build([one, pu, pt**2])
total_t = matrices["diagonal"] + matrices["cross"]
total_v = matrices["nuclear"] + matrices["repulsion"]
print("Helium, Z = 2, basis (1, u, t^2) exp(-s), k = 1, without pi^2 (a.u.)")
print("order of elements: 11 12 13 22 23 33")
for label, matrix in [("overlap  ", matrices["overlap"]),
                      ("kinetic  ", total_t), ("potential", total_v)]:
    print(f"  {label}:", *[matrix[i, j] for i in range(3)
                           for j in range(i, 3)])

for n, label in [(1, "1"), (2, "1, u"), (3, "1, u, t^2")]:
    k, energy, coeff, parts = optimise(matrices, n)
    c1 = k*coeff[1] if n > 1 else 0.0
    c2 = k**2*coeff[2] if n > 2 else 0.0
    kinetic = parts["diagonal"] + parts["cross"]
    potential = parts["nuclear"] + parts["repulsion"]
    t_angles, v_angles = energy_by_angles(k, c1, c2)
    # tolerance: corner singularity at r12 = 0 and finite-difference step
    assert abs(t_angles - kinetic) < 3e-5
    assert abs(v_angles - potential) < 3e-5
    assert abs(2*kinetic + potential) < 1e-5
    print(f"Terms {label}: k = {k:.5f} bohr^-1, c1 = {c1:.5f} bohr^-1, "
          f"c2 = {c2:.5f} bohr^-2")
    print(f"  energy (hartree): {energy:.6f}")
    print(f"  energy from r1, r2, theta quadrature (hartree): "
          f"{t_angles + v_angles:.5f}")
energy3 = energy
print("Three-term function, parts of the energy (hartree):")
print(f"  kinetic, squares of derivatives: {parts['diagonal']:.6f}")
print(f"  kinetic, cross terms:            {parts['cross']:.6f}")
print(f"  kinetic, total:                  {kinetic:.6f}")
print(f"  nuclear attraction:              {parts['nuclear']:.6f}")
print(f"  electron repulsion:              {parts['repulsion']:.6f}")
print(f"  potential, total:                {potential:.6f}")
print(f"Three-term energy (eV): {energy3*HARTREE_EV:.4f}")

# ---------- longer expansion against orbital-based full CI -------------------
long_basis = [ps**i * pt**(2*j) * pu**m for i in range(5) for j in range(3)
              for m in range(5) if i + 2*j + m <= 4]
k_long, energy_long, _, _ = optimise(build(long_basis), len(long_basis))

mol = gto.M(atom="He 0 0 0", basis="cc-pvqz", verbose=0)
ev, vec = np.linalg.eigh(mol.intor("int1e_ovlp"))
X = vec / np.sqrt(ev)
core = X.T @ (mol.intor("int1e_kin") + mol.intor("int1e_nuc")) @ X
eri = np.einsum("abcd,ap,br,cq,ds->prqs", mol.intor("int2e"), X, X, X, X,
                optimize=True)
norb = core.shape[0]
eye = np.eye(norb)
ci = (np.kron(core, eye) + np.kron(eye, core)
      + eri.transpose(0, 2, 1, 3).reshape(norb**2, norb**2))
energy_ci = eigh(ci, eigvals_only=True, subset_by_index=[0, 0])[0]
# both are upper bounds; the orbital basis is small and has no cusp at r12 = 0
assert energy_long < energy_ci < energy_long + 2.5e-3
print(f"Long expansion: {len(long_basis)} terms s^i t^2j u^m, i+2j+m <= 4, "
      f"k = {k_long:.3f} bohr^-1")
print(f"  energy (hartree): {energy_long:.6f}")
print(f"Full CI, cc-pVQZ, {norb} orbitals (hartree): {energy_ci:.6f}")
print(f"Three-term energy above the long expansion (hartree): "
      f"{energy3 - energy_long:.6f}")
print("every check passed")
```

Output:

```
Gaussian exponents alpha, beta, gamma (bohr^-2): 0.7 1.1 0.4
Gaussian integral, s,t,u quadrature (bohr^6): 17.04787355
Gaussian integral, 6D determinant (bohr^6):   17.04787355
Triangle r1, r2, r12 (bohr): 3 4 5; s, t, u (bohr): 7 1 5
Triangle cosines r1^.n, r2^.n: 0.6000 -0.8000; difference 1.4000, sum -0.2000
Largest deviation from Cartesian differences, 6 points (a.u.): gradient form 3.6e-26, H 4.7e-26
Integration by parts, form = operator, exact (a.u., without pi^2): 5555/32
Helium, Z = 2, basis (1, u, t^2) exp(-s), k = 1, without pi^2 (a.u.)
order of elements: 11 12 13 22 23 33
  overlap  : 1 35/16 3/2 6 77/16 9
  kinetic  : 1 25/16 3/2 4 73/16 15
  potential: -27/8 -13/2 -87/16 -253/16 -16 -537/16
Terms 1: k = 1.68750 bohr^-1, c1 = 0.00000 bohr^-1, c2 = 0.00000 bohr^-2
  energy (hartree): -2.847656
  energy from r1, r2, theta quadrature (hartree): -2.84766
Terms 1, u: k = 1.84968 bohr^-1, c1 = 0.36580 bohr^-1, c2 = 0.00000 bohr^-2
  energy (hartree): -2.891121
  energy from r1, r2, theta quadrature (hartree): -2.89112
Terms 1, u, t^2: k = 1.81607 bohr^-1, c1 = 0.29179 bohr^-1, c2 = 0.13081 bohr^-2
  energy (hartree): -2.902432
  energy from r1, r2, theta quadrature (hartree): -2.90243
Three-term function, parts of the energy (hartree):
  kinetic, squares of derivatives: 3.354755
  kinetic, cross terms:            -0.452323
  kinetic, total:                  2.902432
  nuclear attraction:              -6.752038
  electron repulsion:              0.947174
  potential, total:                -5.804864
Three-term energy (eV): -78.9792
Long expansion: 22 terms s^i t^2j u^m, i+2j+m <= 4, k = 2.038 bohr^-1
  energy (hartree): -2.903714
Full CI, cc-pVQZ, 30 orbitals (hartree): -2.902411
Three-term energy above the long expansion (hartree): 0.001282
every check passed
```
